\section*{Appendix: The common-velocity assumption in the additive yield of a molecular ion}

\subsection*{Where the assumption enters}

A molecular ion made of atoms of masses $m_i$ has mass $M=\sum_i m_i$, velocity $\mathbf V$ and kinetic energy $E=MV^2/2$, and it strikes a solid along the inward surface normal. Its yield $Y_{\mathrm{mol}}$ is the mean number of target atoms ejected per incident molecule. The additive rule for this yield rests on four premises.

\begin{enumerate}
\item[(i)] The target is structurally random, flat and laterally uniform, and it has the same fixed composition under atomic and molecular bombardment. The yield of one atom of species $i$ is then a function $Y_i(E_a,\theta)$ of its energy $E_a$ and of its angle $\theta$ to the inward normal, independent of azimuth and point of impact. As a function of the velocity it is written $Y_i(\mathbf v)$.
\item[(ii)] The molecule breaks into its atoms at the surface, before the cascades develop. Ejection is caused by elastic collisions and does not depend on the charge state of the projectile.
\item[(iii)] The cascades are linear and independent: moving atoms collide with atoms at rest in an undisturbed target, and not with one another.
\item[(iv)] Every atom starts its cascade with the velocity $\mathbf V$ of the molecule.
\end{enumerate}

By (iii) the transport equation of the moving atoms is linear in its source, so the mean number of ejected atoms is the sum of the contributions of the fragments. By (i) and (ii) the contribution of fragment $i$ is fixed by the normalised distribution $P_i(\mathbf v)$ of its starting velocity:
\begin{equation}
Y_{\mathrm{mol}}=\sum_i\int \mathrm d^3v\,P_i(\mathbf v)\,Y_i(\mathbf v).
\label{eq:linear}
\end{equation}
Correlations between the fragment velocities do not appear, because the mean of a sum is the sum of the means.

Premise (iv) enters at the next step, where it sets $P_i(\mathbf v)=\delta^3(\mathbf v-\mathbf V)$. Atom $i$ then arrives along the normal with the energy $m_iV^2/2$, and Eq.~\eqref{eq:linear} becomes the additive rule
\begin{equation}
Y_{\mathrm{add}}(E)=\sum_i Y_i(E_i,0),\qquad E_i=\frac{m_i}{M}\,E .
\label{eq:additive}
\end{equation}
Thus (iii) is responsible for the sum, and (iv) for the arguments at which its terms are evaluated. In what follows (iv) is dropped and (i)--(iii) are kept, so that Eq.~\eqref{eq:linear} remains the starting point.

\subsection*{Kinematics of the break-up}

Take a diatomic molecule, and describe its break-up by two energies. The first is the kinetic energy $\varepsilon=\mu w^2/2$ of the relative motion of the fragments, where $w$ is their relative speed and $\mu=m_1m_2/M$. The second is the energy $W$ removed from the motion of the centre of mass. The centre of mass is assumed to keep its direction, so that its velocity becomes $\mathbf V'=\mathbf V\sqrt{1-W/E}$. The momentum it loses is assumed to pass to the solid as a whole without ejecting atoms. Premise (iv) is the case $\varepsilon=W=0$.

Let the unit vector $\mathbf n$ point along the relative velocity, and let $z$ be the cosine of its angle to the beam. The fragment velocities are
\begin{equation}
\mathbf v_1=\mathbf V'+\frac{m_2}{M}\,w\,\mathbf n,\qquad
\mathbf v_2=\mathbf V'-\frac{m_1}{M}\,w\,\mathbf n .
\label{eq:velocities}
\end{equation}
The speed of fragment $i$ in the centre-of-mass frame, divided by $V'$, is denoted by $\eta_i$. With $j$ labelling the other atom,
\begin{equation}
\eta_i^2=\frac{m_j}{m_i}\,\frac{\varepsilon}{E-W}.
\label{eq:eta}
\end{equation}
We require $\eta_i<1$, so that both fragments move into the solid for every $\mathbf n$. With the signs $\sigma_1=+1$ and $\sigma_2=-1$, the squares and the normal components of Eq.~\eqref{eq:velocities} give the energy and the angle of incidence of each fragment:
\begin{equation}
E_i'=E_i\Bigl(1-\frac WE\Bigr)\bigl(1+2\sigma_i\eta_i z+\eta_i^2\bigr),
\label{eq:energy}
\end{equation}
\begin{equation}
\cos\theta_i=\frac{1+\sigma_i\eta_i z}{\sqrt{1+2\sigma_i\eta_i z+\eta_i^2}} .
\label{eq:angle}
\end{equation}
The tilt is largest at $z=-\sigma_i\eta_i$, where $\sin\theta_i=\eta_i$.

The term linear in $z$ shifts the energy of fragment $i$ by $2\sigma_i z\sqrt{m_1m_2\,\varepsilon(E-W)}/M$. This shift scales as the geometric mean of the internal and translational energies, and so it is of lower order in $\varepsilon/E$ than $\varepsilon$ itself. It is equal and opposite for the two fragments, whose energies add up to
\begin{equation}
E_1'+E_2'=E-W+\varepsilon .
\label{eq:sum}
\end{equation}

\subsection*{The first correction}

Assume that $\eta_i\ll1$ and $W/E\ll1$, count $W/E$ as of order $\eta_i^2$, and let $Y_i(\mathbf v)$ be smooth over the velocities reached in Eq.~\eqref{eq:velocities}. Define the dimensionless slope, energy curvature and angular curvature of the atomic yield,
\begin{equation}
s_i=\frac{E_a}{Y_i}\frac{\partial Y_i}{\partial E_a},\qquad
q_i=\frac{E_a^2}{Y_i}\frac{\partial^2 Y_i}{\partial E_a^2},\qquad
f_i=\frac{1}{Y_i}\frac{\partial^2 Y_i}{\partial\theta^2},
\label{eq:derivatives}
\end{equation}
all evaluated at $E_a=E_i$ and $\theta=0$, where $Y_i$ is taken to be nonzero. Smoothness and the azimuthal symmetry of premise (i) exclude terms odd in $\theta$. With $\Delta_i=E_i'/E_i-1$, the Taylor expansion to second order is therefore
\begin{equation}
\frac{Y_i(E_i',\theta_i)}{Y_i(E_i,0)}
=1+s_i\Delta_i+\tfrac12 q_i\Delta_i^2+\tfrac12 f_i\theta_i^2+O(\eta_i^3).
\label{eq:taylor}
\end{equation}
To the same order, Eqs.~\eqref{eq:energy} and \eqref{eq:angle} give $\Delta_i=2\sigma_i\eta_i z+\eta_i^2-W/E$, $\Delta_i^2=4\eta_i^2z^2$ and $\theta_i^2=\eta_i^2(1-z^2)$. Substitution yields
\begin{equation}
\begin{aligned}
\frac{Y_i(E_i',\theta_i)}{Y_i(E_i,0)}
={}&1+2\sigma_i s_i\eta_i z-s_i\frac WE\\
&+\eta_i^2\Bigl[s_i+2q_iz^2+\tfrac12 f_i(1-z^2)\Bigr]+O(\eta_i^3).
\end{aligned}
\label{eq:expanded}
\end{equation}

At fixed $\varepsilon$ and $W$, the integral in Eq.~\eqref{eq:linear} is an average over $z$. Let the distribution of $z$ be even, so that neither atom is preferentially thrown forward, and write $c=\langle z^2\rangle$. Break-up along the beam has $c=1$, isotropic break-up has $c=1/3$, and break-up parallel to the surface has $c=0$. In Eqs.~\eqref{eq:energy} and \eqref{eq:angle} the parameter $\eta_i$ occurs in the combinations $\eta_i z$ and $\eta_i^2$. Every odd order in $\eta_i$ is hence odd in $z$ and averages to zero. Replacing $E-W$ by $E$ in Eq.~\eqref{eq:eta} changes the result at fourth order in $\eta_i$, and the first correction to the additive rule is
\begin{equation}
Y_{\mathrm{mol}}-Y_{\mathrm{add}}
=\frac1E\sum_{i=1}^{2}Y_i(E_i,0)\Bigl[\frac{m_j}{m_i}\,\varepsilon\,C_i-W s_i\Bigr],
\label{eq:correction}
\end{equation}
with
\begin{equation}
C_i=s_i+2c\,q_i+\tfrac12(1-c)f_i .
\label{eq:coefficient}
\end{equation}
At a fixed mass ratio, the remainder is of second order in $\varepsilon/E$ and $W/E$.

The three terms of $C_i$ come from the mean energy gained by the fragment, from the spread of its energy acting on the curvature of the yield, and from its tilt away from the normal. The factor $m_j/m_i$ gives the lighter atom the larger relative weight.

Two special yields check these coefficients. If $Y_i=kE_a$ with a common constant $k$, then $s_i=1$ and $q_i=f_i=0$, and Eq.~\eqref{eq:correction} reduces to $k(\varepsilon-W)$, as Eq.~\eqref{eq:sum} demands. If $Y_i$ is proportional to the normal velocity component, then $s_i=1/2$, $q_i=-1/4$ and $f_i=-1$. This gives $C_i=0$ for every $c$, as it must, since the relative motion leaves the mean velocity of each fragment at $\mathbf V'$.

For isotropic break-up the coefficient also follows from an expansion in Cartesian velocity components. The mean of $Y_i$ over a sphere of small radius $u$ about $\mathbf V$ exceeds its central value by $(u^2/6)\nabla_v^2Y_i$ to leading order. Writing the Laplacian in spherical coordinates gives
\begin{equation}
\frac{V^2\,\nabla_v^2Y_i}{6\,Y_i}=s_i+\tfrac23 q_i+\tfrac13 f_i ,
\label{eq:laplace}
\end{equation}
which is Eq.~\eqref{eq:coefficient} at $c=1/3$.

For a homonuclear molecule the index $i$ can be dropped. The odd orders then cancel between the two atoms of each molecule, whatever the distribution of $z$. The relative correction $\delta=Y_{\mathrm{mol}}/Y_{\mathrm{add}}-1$ is, to first order,
\begin{equation}
\delta=\frac{\varepsilon\,C-W s}{E},\qquad Y_{\mathrm{add}}=2Y(E/2,0).
\label{eq:homo}
\end{equation}
For $s\neq0$ this is equivalent, at the same order, to evaluating the additive rule at the beam energy $E+\Delta E$, where
\begin{equation}
\Delta E=\varepsilon\,C/s-W .
\label{eq:offset}
\end{equation}

\subsection*{Size of the correction for N$_2^+$ on titanium}

Let N$_2^+$ with two atoms of equal mass arrive at $E=1$~keV, so that the additive rule assigns $500$~eV to each atom. The titanium target and the break-up are represented by a model with assumed parameters, and the numbers below are those of this model.

The cross section for an energy transfer $T$ is assumed to be the power law $\mathrm d\sigma=BE_a^{-\kappa}T^{-1-\kappa}\,\mathrm dT$ for $0<T\le\gamma E_a$. Here $B$ is a constant, $0<\kappa<1$, and $\gamma=4m_{\mathrm N}m_{\mathrm{Ti}}/(m_{\mathrm N}+m_{\mathrm{Ti}})^2$ is the largest fraction of the energy that an elastic collision can transfer. The nuclear stopping cross section is then
\begin{equation}
S_n=\int T\,\mathrm d\sigma=\frac{B\,\gamma^{1-\kappa}}{1-\kappa}\,E_a^{\,p},\qquad p=1-2\kappa .
\label{eq:stopping}
\end{equation}
Sigmund's linear-cascade formula makes the yield proportional to $S_n$ divided by the surface binding energy. We multiply it by an assumed threshold factor and an assumed angular factor:
\begin{equation}
Y(E_a,\theta)=K\,E_a^{\,p}\Bigl(1-\sqrt{E_{\mathrm{th}}/E_a}\Bigr)^{2}\cos^{-f}\theta
\label{eq:model}
\end{equation}
for $E_a>E_{\mathrm{th}}$, with $Y=0$ below the threshold $E_{\mathrm{th}}$. The constant $K$ contains $B$, the mass factors and the surface binding energy, and it cancels from $\delta$. Since $\cos^{-f}\theta=1+f\theta^2/2+O(\theta^4)$, the exponent $f$ is the angular curvature defined in Eq.~\eqref{eq:derivatives}. Logarithmic differentiation, with $q=s^2-s+\mathrm ds/\mathrm d\ln E_a$ and $x=\sqrt{2E_{\mathrm{th}}/E}$, gives
\begin{equation}
s=p+\frac{x}{1-x},\qquad q=s^2-s-\frac{x}{2(1-x)^2}.
\label{eq:sq}
\end{equation}
We assume $\kappa=0.3$, $E_{\mathrm{th}}=30$~eV and $f=1.5$. Then $p=0.4$, $x=0.245$, $s=0.724$ and $q=-0.414$.

The relative energy is assumed to be $\varepsilon=5$~eV, and two sources for it are considered. In case A it is released from the internal energy of the projectile, and $W=0$. In case B the translational motion pays both for $\varepsilon$ and for an assumed bond energy $D=10$~eV, so that $W=D+\varepsilon=15$~eV.

In case A the expansion parameter is $\eta=0.0707$, and the largest tilt is $4.05^\circ$. For break-up along the beam, the term linear in $z$ shifts the fragment energies by $\pm70.7$~eV and their yields by $\pm10.2$\,\%. These changes cancel in the sum. For isotropic break-up, the mean energy gain contributes $0.362$\,\% to $\delta$, the energy spread $-0.138$\,\% and the tilt $0.250$\,\%.

Table~\ref{tab:delta} lists the first-order correction from Eq.~\eqref{eq:homo}. It also lists the full value, obtained without expansion by inserting Eqs.~\eqref{eq:energy}, \eqref{eq:angle} and \eqref{eq:model} into Eq.~\eqref{eq:linear}. The three rows use $z=\pm1$, $z$ uniform on $[-1,1]$, and $z=0$. In each of the six comparisons the first-order value reproduces the full correction to within one part in a hundred.

\begin{table}[ht]
\centering
\caption{Relative correction $\delta$ to the additive yield, in per cent, for the model of 1~keV N$_2^+$ on titanium at normal incidence.}
\label{tab:delta}
\begin{tabular}{lcccccc}
\hline
 & & & \multicolumn{2}{c}{Case A} & \multicolumn{2}{c}{Case B}\\
Break-up & $c$ & $C$ & first order & full & first order & full\\
\hline
Along the beam & $1$ & $-0.105$ & $-0.052$ & $-0.052$ & $-1.139$ & $-1.143$\\
Isotropic & $1/3$ & $0.948$ & $0.474$ & $0.475$ & $-0.613$ & $-0.613$\\
Parallel to the surface & $0$ & $1.474$ & $0.737$ & $0.738$ & $-0.349$ & $-0.349$\\
\hline
\end{tabular}
\end{table}

Because $C$ is linear in $c$, the first and last rows bound the first-order correction for every distribution of orientations. In case A the correction is positive for $c$ below
\begin{equation}
c_0=\frac{s+f/2}{f/2-2q}=0.934
\label{eq:czero}
\end{equation}
and negative above it, where the negative curvature of the yield outweighs the energy gain and the tilt. In case B the loss of translational energy makes the correction negative for every $c$. For isotropic break-up, Eq.~\eqref{eq:offset} gives equivalent shifts of the beam energy of $6.54$~eV in case A and $-8.46$~eV in case B.

\subsection*{Range of the result}

Equation~\eqref{eq:correction} holds under premises (i)--(iii) for a diatomic molecule at normal incidence, with an undeflected centre of mass, an even distribution of $z$, small $\eta_i$ and $W/E$, and a smooth atomic yield. For the model of Eq.~\eqref{eq:model}, smoothness requires the slower fragment to stay above threshold. By Eq.~\eqref{eq:energy} this condition is
\begin{equation}
\tfrac12\bigl(\sqrt{E-W}-\sqrt{\varepsilon}\,\bigr)^2>E_{\mathrm{th}} .
\label{eq:range}
\end{equation}
The left-hand side is $432$~eV in case A and $425$~eV in case B, so the condition is met in both.

The correction depends on the beam energy through the factor $1/E$ in Eq.~\eqref{eq:homo} and through $x$. Equation~\eqref{eq:sq} gives $(1-x)^2C\to c$ as $x\to1$, so that for $c>0$ the coefficient grows without bound on approach to the threshold. At $E=200$~eV, where Eq.~\eqref{eq:range} is still satisfied, isotropic break-up in case A gives $\delta=4.69$\,\% to first order and $4.71$\,\% in full. At $E=1$~keV the first-order correction for both cases and all orientations lies between $-1.14$\,\% and $+0.74$\,\% of the additive yield.